OPTIMUM GAP OF A VERTICAL GAS-EVOLVING CELL: COUNTING ELECTRONS PER MOLE OF GAS

Statement

Two vertical plane electrodes of height H face each other across a gap d. Water is electrolysed between them without a membrane, so hydrogen and oxygen rise together in the gap. Let x be the height above the lower edge, f(x) the volume fraction of gas and i(x) the current density. Then

f(x) = 1 − (1 + Kx/2)⁻²   (1)
i(x) = i(0) (1 + Kx/2)⁻³, with i(0) = κ₀V/d   (2)
K = RTκ₀V/(nFpud²), with n = 4/3   (3)

Here n is the number of moles of electrons passed per mole of gas entering the gap. When d is varied and all other quantities in (3) are held fixed, the total current is greatest at

KH = √17 − 3 = 1.123   (4)
d = √[RTκ₀VH / (nFpu(√17 − 3))]   (5)

The gas fraction at the upper edge is then 0.590.

Premises

• The electrolyte enters free of gas at x = 0, and f is uniform across the gap at each height.
• The gas rises at a constant velocity u relative to the electrodes.
• The conductivity follows the Bruggeman relation κ = κ₀(1 − f)^(3/2), where κ₀ belongs to the gas-free electrolyte.
• The ohmic voltage V across the gap is the same at every height, and current flows horizontally.
• All charge passed forms hydrogen and oxygen. Both gases stay in the gap as dry ideal gas at temperature T and pressure p, with none dissolved or recombined.

Model cell

The conditions are T = 330 K, p = 100 kPa, V = 0.5 V and H = 0.3 m. The conductivity κ₀ = 50 S/m and the rise velocity u = 0.1 m/s are assumed parameters. All numerical results below belong to this model.

WRONG ATTEMPT (the answer reached here is false)

Line 1. The cathode reaction 2 H₂O + 2 e⁻ → H₂ + 2 OH⁻ takes two electrons per molecule of gas.
Line 2. Hence n = 2 in the gas balance of the gap.
Line 3. Equation (5) with n = 2 gives an optimum gap of 3.08 mm.
Line 4. The gas fraction at the upper edge is 0.590. The current per unit width of electrode, nFpud f(H)/(RT) with n = 2, is 12.8 A/cm.

Symptom

Check the gas fraction against the current claimed in line 4. A current I per unit width releases I/(2F) moles of hydrogen per unit time and width. The same current releases I/(4F) moles of oxygen at the anode. Multiplying each rate by RT/(pud) turns it into a share of the gap volume at the upper edge:

hydrogen: 0.590
oxygen: 0.295
sum: 0.885

The hydrogen alone uses up the whole gas fraction of line 4, which leaves no room for the oxygen. The claimed current and the claimed gas fraction therefore contradict each other. The sum is not the true gas fraction either, because the additional gas would lower the current from which the sum was computed.

Faulty line

Line 2 is at fault. Line 1 is a correct statement about the cathode, but the gap receives the gas of both electrodes. For four electrons the cell reaction is

2 H₂O → 2 H₂ + O₂

which yields three molecules of gas. Hence n = 4/3, or equivalently 1/n = 1/2 + 1/4. The value n = 2 counts hydrogen alone, and n = 4 counts oxygen alone.

Mended derivation

Step 1: gas balance. Per unit width, the gas volume crossing height x in unit time is udf. Between x and x + dx it grows by the volume of gas released there, so

ud (df/dx) = (RT/p) · i/(nF), with n = 4/3.

Step 2: current density. Ohm's law across the gap gives i = κ₀(1 − f)^(3/2) V/d. Inserting this in step 1 gives

df/dx = K(1 − f)^(3/2)

with K as in (3).

Step 3: profile. Separate the variables and integrate from f = 0 at x = 0:

2[(1 − f)^(−1/2) − 1] = Kx.

Solving for f gives (1). Since i is proportional to (1 − f)^(3/2), equation (2) follows.

Step 4: total current. Integrating the balance of step 1 over the height gives the current per unit width,

I = (nFpu/RT) · d · f(H).

Step 5: optimum. Put y = KH/2. By (3), y is proportional to 1/d², so d is proportional to y^(−1/2). The current is therefore proportional to

h(y) = y^(−1/2) [1 − (1 + y)⁻²].

Its derivative is

dh/dy = (2 − 3y − y²) / [2 y^(1/2) (1 + y)³].

For y > 0 the denominator is positive, while the numerator falls steadily from 2 and changes sign once, at y = (√17 − 3)/2. Thus h rises up to this point and falls beyond it, which makes the point the maximum over all gaps. This proves (4), and (3) then gives (5). At the optimum 1 + y = (√17 − 1)/2, so

f(H) = 1 − 4/(√17 − 1)² = 0.590.

Step 6: numbers. With n = 4/3 the model cell has its optimum at d = 3.77 mm, where the current per unit width is 10.4 A/cm.

Size of the error

Equation (5) makes the optimum gap proportional to n^(−1/2). The wrong gap is therefore √(2/3) times the right one, that is, 18.4 percent too narrow. At the optimum f(H) does not depend on n, so by step 4 the predicted current is proportional to nd, hence to n^(1/2). The attempt thus promises √(3/2) times the greatest current that the cell can carry at this V, an excess of 22.5 percent.

Now suppose the cell is built with the wrong gap. Its true K follows from (3) with n = 4/3 and d = 3.08 mm, which gives

KH = (3/2)(√17 − 3) = 1.68.

Equation (1) then puts the gas fraction at the upper edge at 0.705, instead of the 0.590 expected. By step 4 the cell carries 10.2 A/cm, which is 2.37 percent below the true maximum. The slip therefore costs little current in the cell as built, but it overstates that cell's current by 25.4 percent.